# Effective g values of a spin-5/2 ion with rhombic zero-field splitting: a numerical check

```python
# Rhombogram of S = 5/2:  H/D = Sz^2 - 35/12 + lam (Sx^2 - Sy^2) + b n.S,
# lam = E/D, b = g muB B / D, eps = zero-field energy / D.
# Claim: eps^3 - P eps - Q = 0, P = 28/3 (1+3 lam^2), Q = 160/27 (1-9 lam^2), and the
# effective g of a Kramers doublet is g|G_i|, Gx = A+B, Gy = A-B, Gz = Z, with
# A = (3eps^2-8eps-20/3+60lam^2)/d, B = (24 lam eps-80 lam)/d,
# Z = (3eps^2+16eps+100/3-60lam^2)/d, d = 3eps^2-P.
# At lam = 1/3 the middle doublet has |G| = 15/7 in all directions (30/7 for g = 2).
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import expm
from scipy.optimize import brentq

R = sp.Rational
ms = [R(5, 2) - k for k in range(6)]
Sp = sp.zeros(6, 6)
for k in range(5):
    Sp[k, k + 1] = sp.sqrt(R(35, 4) - ms[k + 1] * (ms[k + 1] + 1))
SX, SY, SZ = (Sp + Sp.T) / 2, (Sp - Sp.T) / (2 * sp.I), sp.diag(*ms)
assert (SX * SY - SY * SX - sp.I * SZ).expand() == sp.zeros(6, 6)
lam, eps, b = sp.symbols('lam eps b', real=True)
H0 = (SZ**2 - R(35, 12) * sp.eye(6) + lam * (SX**2 - SY**2)).expand()
P, Q = R(28, 3) * (1 + 3 * lam**2), R(160, 27) * (1 - 9 * lam**2)
chi = eps**3 - P * eps - Q
assert sp.expand((eps * sp.eye(6) - H0).det(method='berkowitz') - chi**2) == 0
d = 3 * eps**2 - P
A = (3 * eps**2 - 8 * eps - R(20, 3) + 60 * lam**2) / d
B = (24 * lam * eps - 80 * lam) / d
Z = (3 * eps**2 + 16 * eps + R(100, 3) - 60 * lam**2) / d
G = [A + B, A - B, Z]
G_formula = sp.lambdify((eps, lam), G)
S = [np.array(M.evalf(), dtype=complex) for M in (SX, SY, SZ)]
names, axes = ('lower', 'middle', 'upper'), np.eye(3)

def roots(x):
    r = np.sqrt(28 / 9 * (1 + 3 * x * x))
    phi = np.arccos(160 / 27 * (1 - 9 * x * x) / (2 * r**3)) / 3
    return 2 * r * np.cos(phi + np.array([1, -1, 0]) * 2 * np.pi / 3)

def zfs(x):
    return S[2] @ S[2] - 35 / 12 * np.eye(6) + x * (S[0] @ S[0] - S[1] @ S[1])

def split(H, n, field):
    w = np.linalg.eigvalsh(H + field * sum(n[i] * S[i] for i in range(3)))
    return w[1::2] - w[0::2]

def projected(H, k):
    V = np.linalg.eigh(H)[1][:, 2 * k:2 * k + 2]
    M = [V.conj().T @ s @ V for s in S]
    size = np.array([np.ptp(np.linalg.eigvalsh(m)) for m in M])
    return size, 4 * np.trace(M[0] @ M[1] @ M[2]).imag

# closed form against the full 6x6 matrix in a small field (error of order b^2)
oblique = np.array([1.0, 2.0, -1.5]); oblique /= np.linalg.norm(oblique)
for x in list(np.linspace(0, 1 / 3, 21)) + [0.5]:
    e = roots(x)
    assert np.allclose(np.linalg.eigvalsh(zfs(x)), np.repeat(e, 2), atol=1e-12)
    Gf = np.array([G_formula(ek, x) for ek in e])
    for n in list(axes) + [oblique]:
        want = np.sqrt(Gf**2 @ n**2)
        assert np.allclose(split(zfs(x), n, 1e-4) / 1e-4, want, atol=1e-6)
        assert np.allclose(split(-zfs(x), n, 1e-4) / 1e-4, want[::-1], atol=1e-6)
    for k in range(3):
        assert abs(projected(zfs(x), k)[1] - np.prod(Gf[k])) < 1e-10

# exact zero-energy doublet at lam = 1/3
null = [sp.simplify(v / v.norm()) for v in H0.subs(lam, R(1, 3)).nullspace(simplify=True)]
V = sp.Matrix.hstack(*null)
assert len(null) == 2 and sp.simplify(V.H * V) == sp.eye(2)
Mx = [sp.simplify(V.H * M * V) for M in (SX, SY, SZ)]
for i in range(3):
    for j in range(3):
        anti = sp.simplify(Mx[i] * Mx[j] + Mx[j] * Mx[i])
        assert anti == (2 * R(15, 14)**2 * sp.eye(2) if i == j else sp.zeros(2, 2))
psi = [v for v in null if v[0] != 0][0]
print('lam=1/3 middle weights m=5/2,1/2,-3/2:', [sp.simplify(psi[k]**2) for k in (0, 2, 4)])
gap = sp.sqrt(P.subs(lam, R(1, 3)))
for nm, e in zip(names, (-gap, 0, gap)):
    vals = [sp.simplify(x.subs({eps: e, lam: R(1, 3)})) for x in G]
    print(f'lam=1/3 {nm}: eps={e}, signed G={vals}')

# quarter turn about x, x-quantised weights, quartic counter-case
Hr, U = zfs(1 / 3), expm(-0.5j * np.pi * S[0])
assert np.allclose(Hr, 2 / 3 * (S[2] @ S[2] - S[1] @ S[1]))
assert np.allclose(U @ Hr @ U.conj().T, -Hr)
Vm = np.linalg.eigh(Hr)[1][:, 2:4]
up = Vm @ np.linalg.eigh(Vm.conj().T @ S[0] @ Vm)[1][:, 1]
wx = abs(np.linalg.eigh(S[0])[1].conj().T @ up)**2
assert np.allclose(wx, [0, 5 / 14, 0, 0, 0, 9 / 14], atol=1e-12)
print(f'weights on m_x=5/2, -3/2: {wx[5]:.5f} {wx[1]:.5f}')
kappa, power = 0.05, np.linalg.matrix_power
Hq = S[2] @ S[2] - S[1] @ S[1] + kappa * (power(S[2], 4) - power(S[1], 4))
Gq = projected(Hq, 1)[0]
assert abs(Gq[1] - Gq[2]) < 1e-12 and abs(Gq[0] - Gq[1]) > 0.1
print(f'Sz^2-Sy^2+{kappa}(Sz^4-Sy^4), middle |G|:', np.round(Gq, 4))

# small-lam series against projection (remainder of order lam^3)
c, x = sp.Symbol('c'), 1e-4
for k, e0 in enumerate((R(-8, 3), R(-2, 3), R(10, 3))):
    c2 = sp.solve(sp.expand(chi.subs(eps, e0 + c * lam**2)).coeff(lam, 2), c)[0]
    ser = [sp.series(t.subs(eps, e0 + c2 * lam**2), lam, 0, 3).removeO() for t in G]
    num = np.array([abs(float(t.subs(lam, x))) for t in ser])
    assert np.max(abs(num - projected(zfs(x), k)[0])) < 300 * x**3
    print(f'series {names[k]}: eps={e0}+({c2})*lam**2, G={ser}')

# slopes of the middle doublet at lam = 1/3
deps = -sp.diff(chi, lam) / sp.diff(chi, eps)
at = {eps: 0, lam: R(1, 3)}
slope = [sp.sign(t.subs(at)) * (sp.diff(t, lam) + sp.diff(t, eps) * deps).subs(at) for t in G]
h = 1e-5
fd = (projected(zfs(1 / 3 + h), 1)[0] - projected(zfs(1 / 3 - h), 1)[0]) / (2 * h)
assert np.allclose(fd, [float(t) for t in slope], atol=1e-6)
print('middle at lam=1/3: d eps/d lam =', deps.subs(at), ' d|G|/d lam =', slope)

# cubic field terms of the middle doublet at lam = 1/3
def field_series(M):
    blk = M.extract([0, 2, 4], [0, 2, 4])
    cs = sp.symbols('c1:4')
    det = sp.expand((eps * sp.eye(3) - blk).det(method='berkowitz'))
    poly = sp.expand(det.subs(eps, sum(cs[i] * b**(i + 1) for i in range(3))))
    sol = {}
    for i in range(3):
        sol[cs[i]] = sp.solve(poly.coeff(b, i + 1).subs(sol), cs[i])[0]
    return [sol[t] for t in cs]

ex = field_series((Sp**2 + Sp.T**2) / 3 + b * SZ)
ez = field_series(H0.subs(lam, R(1, 3)) + b * SZ)
rel = [ex[2] / ex[0], ez[2] / ez[0], ez[2] / ez[0]]
for i in range(3):
    got = (split(Hr, axes[i], 0.01)[1] / (0.01 * 15 / 7) - 1) / 0.01**2
    assert abs(got - float(rel[i])) < 1e-4
print('eps coefficients b,b^2,b^3: B||x', ex, ' B||z', ez)
print('relative b^2 change of g_eff x,y,z:', rel, [round(float(t), 5) for t in rel])

g = 2.0
print(f'rhombogram, g={g}: lam doublet eps(D) gx gy gz')
for x in (0, 0.05, 0.1, 0.15, 0.2, 0.25, 0.3, 1 / 3):
    for nm, e in zip(names, roots(x)):
        gv = g * np.abs(G_formula(e, x))
        print(f'{x:.4f} {nm:6s} {e + 1e-13:8.4f} {gv[0]:7.4f} {gv[1]:7.4f} {gv[2]:7.4f}')

# worked example, round model parameters, lam = 1/3
D, nu = 1.0, 9.5
muB = sc.physical_constants['Bohr magneton'][0] / (sc.h * sc.c * 100)
quantum = nu * 1e9 / (sc.c * 100)
kB = sc.k / (sc.h * sc.c * 100)
print(f'g={g}, D={D} cm^-1, E={D/3:.4f} cm^-1, nu={nu} GHz, h nu={quantum:.5f} cm^-1')
print(f'muB={muB:.6f} cm^-1/T, kB={kB:.6f} cm^-1/K')
print(f'doublet gap = {float(gap)*D:.4f} cm^-1 = {float(gap)*D/kB:.3f} K')
for T in (4.0, 20.0):
    pop = np.exp(-roots(1 / 3) * D / (kB * T)); pop /= pop.sum()
    print(f'populations lower, middle, upper at {T} K:', np.round(pop, 4))
g_mid = g * abs(G_formula(0.0, 1 / 3)[2])
B0 = quantum / (g_mid * muB)
b0 = g * muB * B0 / D
print(f'middle g_eff={g_mid:.5f}, weak-field B0={1e3*B0:.3f} mT, b={b0:.5f}')

def resonance(n, k, lo, hi):
    return brentq(lambda F: D * split(Hr, n, g * muB * F / D)[k] - quantum, lo, hi, xtol=1e-13)

for i, ax in enumerate('xyz'):
    F, est = resonance(axes[i], 1, 0.05, 0.4), B0 * (1 - float(rel[i]) * b0**2)
    assert abs(F / est - 1) < b0**4
    print(f'B||{ax}: exact {1e3*F:.3f} mT, estimate {1e3*est:.3f} mT, g_app={quantum/(muB*F):.4f}')
F = resonance(np.ones(3) / np.sqrt(3), 1, 0.05, 0.4)
print(f'B||[111]: exact {1e3*F:.3f} mT, g_app={quantum/(muB*F):.4f}')
g_low = g * abs(G_formula(roots(1 / 3)[0], 1 / 3)[1])
F = resonance(axes[1], 0, 0.02, 0.2)
assert abs(F * g_low * muB / quantum - 1) < (g * muB * F / D)**2
print(f'lower doublet B||y: weak-field {1e3*quantum/(g_low*muB):.3f} mT, exact {1e3*F:.3f} mT')
ge = abs(sc.physical_constants['electron g factor'][0])
print(f'free-electron g={ge:.5f}: middle g_eff={ge*g_mid/g:.5f}')
print('all tests passed')
```

Output:

```
lam=1/3 middle weights m=5/2,1/2,-3/2: [1/56, 5/28, 45/56]
lam=1/3 lower: eps=-4*sqrt(7)/3, signed G=[3/7, 6*sqrt(7)/7 + 18/7, 18/7 - 6*sqrt(7)/7]
lam=1/3 middle: eps=0, signed G=[15/7, -15/7, -15/7]
lam=1/3 upper: eps=4*sqrt(7)/3, signed G=[3/7, 18/7 - 6*sqrt(7)/7, 6*sqrt(7)/7 + 18/7]
weights on m_x=5/2, -3/2: 0.64286 0.35714
Sz^2-Sy^2+0.05(Sz^4-Sy^4), middle |G|: [2.4139 2.0917 2.0917]
series lower: eps=-8/3+(-32/3)*lam**2, G=[-28*lam**2/3 - 12*lam + 3, -28*lam**2/3 + 12*lam + 3, 1 - 152*lam**2/9]
series middle: eps=-2/3+(9)*lam**2, G=[6*lam**2 + 12*lam, 6*lam**2 - 12*lam, 18*lam**2 - 3]
series upper: eps=10/3+(5/3)*lam**2, G=[10*lam**2/3, 10*lam**2/3, 5 - 10*lam**2/9]
middle at lam=1/3: d eps/d lam = 20/7  d|G|/d lam = [0, 135/49, -135/49]
eps coefficients b,b^2,b^3: B||x [15/14, 0, -405/2401]  B||z [-15/14, 15/98, 3645/38416]
relative b^2 change of g_eff x,y,z: [-54/343, -243/2744, -243/2744] [-0.15743, -0.08856, -0.08856]
rhombogram, g=2.0: lam doublet eps(D) gx gy gz
0.0000 lower   -2.6667  6.0000  6.0000  2.0000
0.0000 middle  -0.6667  0.0000  0.0000  6.0000
0.0000 upper    3.3333  0.0000  0.0000 10.0000
0.0500 lower   -2.6930  4.7844  7.1260  1.9188
0.0500 middle  -0.6445  1.1985  1.1422  5.9132
0.0500 upper    3.3375  0.0171  0.0162  9.9944
0.1000 lower   -2.7687  3.6515  8.0284  1.7083
0.1000 middle  -0.5814  2.2785  2.0918  5.6854
0.1000 upper    3.3501  0.0700  0.0633  9.9771
0.1500 lower   -2.8854  2.7117  8.6765  1.4379
0.1500 middle  -0.4858  3.1271  2.8151  5.3846
0.1500 upper    3.3712  0.1612  0.1386  9.9468
0.2000 lower   -3.0337  1.9877  9.1132  1.1662
0.2000 middle  -0.3676  3.7192  3.3526  5.0672
0.2000 upper    3.4012  0.2931  0.2394  9.9010
0.2500 lower   -3.2054  1.4506  9.4003  0.9241
0.2500 middle  -0.2351  4.0816  3.7628  4.7607
0.2500 upper    3.4405  0.4678  0.3625  9.8367
0.3000 lower   -3.3944  1.0579  9.5892  0.7211
0.3000 middle  -0.0951  4.2555  4.0935  4.4713
0.3000 upper    3.4894  0.6865  0.5043  9.7502
0.3333 lower   -3.5277  0.8571  9.6784  0.6073
0.3333 middle   0.0000  4.2857  4.2857  4.2857
0.3333 upper    3.5277  0.8571  0.6073  9.6784
g=2.0, D=1.0 cm^-1, E=0.3333 cm^-1, nu=9.5 GHz, h nu=0.31689 cm^-1
muB=0.466864 cm^-1/T, kB=0.695035 cm^-1/K
doublet gap = 3.5277 cm^-1 = 5.076 K
populations lower, middle, upper at 4.0 K: [0.7352 0.2067 0.0581]
populations lower, middle, upper at 20.0 K: [0.4206 0.3263 0.2532]
middle g_eff=4.28571, weak-field B0=158.376 mT, b=0.14788
B||x: exact 158.924 mT, estimate 158.921 mT, g_app=4.2709
B||y: exact 158.686 mT, estimate 158.683 mT, g_app=4.2773
B||z: exact 158.686 mT, estimate 158.683 mT, g_app=4.2773
B||[111]: exact 158.499 mT, g_app=4.2824
lower doublet B||y: weak-field 70.131 mT, exact 70.135 mT
free-electron g=2.00232: middle g_eff=4.29068
all tests passed
```
